# Breit-Wigner Transmission of a Double Barrier with Unequal Escape Widths, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: repeated reflections in the well

### Definitions and conventions

An electron of effective mass $m$ moves along $x$ with longitudinal energy $E$. It meets a left barrier of thickness $b_L$, a flat well of width $w$, and a right barrier of thickness $b_R$. The potential is zero in the well and in both leads. Each barrier has height $V_0$, unless another height is stated, and $0<E<V_0$. The mass is the same everywhere. Transport is elastic and coherent, and each lead has one open channel.

The time factor is $e^{-iEt/\hbar}$, so $e^{ikx}$ moves to the right. The wave numbers and the speed are

$$k=\frac{\sqrt{2mE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m(V_0-E)}}{\hbar},\qquad v=\frac{\hbar k}{m}.$$

The index $j$ stands for $L$ or $R$. A barrier standing alone has transmission amplitude $t_j$ and reflection amplitude $r_j$, with probabilities $T_j=|t_j|^2$ and $R_j=|r_j|^2$. The transmission of the complete structure is $T(E)$.

The result to be derived is

$$T(E)\simeq\frac{\Gamma_L\Gamma_R}{(E-E_r)^2+(\Gamma/2)^2},\qquad \Gamma=\Gamma_L+\Gamma_R. \tag{1}$$

It holds near an isolated level $E_r$ when both barriers transmit weakly. The energy $\Gamma_j$ is the escape width through barrier $j$: $\Gamma_j/\hbar$ is the probability per unit time that an electron in the well leaves that way.

### One barrier

Let a barrier occupy $0<x<b$. On its left the wave is $e^{ikx}+re^{-ikx}$, and on its right it is $te^{ik(x-b)}$. At $x=b$ the wave and its slope are $t$ and $ikt$. The solution inside the barrier with these values is

$$\psi(x)=t\left[\cosh\kappa(x-b)+\frac{ik}{\kappa}\sinh\kappa(x-b)\right].$$

Write $c=\cosh\kappa b$ and $s=\sinh\kappa b$. Continuity of $\psi$ at $x=0$ gives

$$1+r=t\left(c-\frac{ik}{\kappa}s\right).$$

Continuity of the slope gives $ik(1-r)=t(-\kappa s+ikc)$. Division by $ik$, with $-1/i=i$, turns this into

$$1-r=t\left(c+\frac{i\kappa}{k}s\right).$$

Define

$$\varepsilon=\frac{\kappa^2-k^2}{2k\kappa},\qquad \eta=\frac{\kappa^2+k^2}{2k\kappa},\qquad \eta^2=1+\varepsilon^2.$$

Half the sum and half the difference of the two matching equations are

$$1=t(c+i\varepsilon s),\qquad r=-i\eta s\,t. \tag{2}$$

Since $c^2=1+s^2$, the first of these gives $1/|t|^2=c^2+\varepsilon^2s^2=1+\eta^2s^2$. Therefore

$$T_j=\frac{1}{1+\eta^2\sinh^2\kappa b_j}. \tag{3}$$

The second gives $R_j=\eta^2s^2T_j$, so $R_j+T_j=1$. The phase of $r_j$ is that of $-i$ plus that of $1/(c+i\varepsilon s)$:

$$\phi_j=-\frac{\pi}{2}-\arctan(\varepsilon\tanh\kappa b_j). \tag{4}$$

A rectangular barrier is symmetric, so the same amplitudes serve for a wave arriving from either side, with phases referred to the face that the wave strikes.

### Two barriers

Let $A$ be the amplitude of the right-moving wave at the left edge of the well. It has two sources: the wave entering through the left barrier, and the wave that has gone round the well once. Hence

$$A=t_L+r_Lr_Re^{2ikw}A,\qquad A=\frac{t_L}{1-r_Lr_Re^{2ikw}}.$$

This equals the sum of the series of all round trips, which converges because $|r_Lr_R|<1$. The outgoing amplitude is $t=Ae^{ikw}t_R$. Put

$$\rho=\sqrt{R_LR_R},\qquad \theta(E)=2kw+\phi_L+\phi_R.$$

Then

$$T=\frac{T_LT_R}{|1-\rho e^{i\theta}|^2}=\frac{T_LT_R}{(1-\rho)^2+4\rho\sin^2(\theta/2)}. \tag{5}$$

The second form uses $1+\rho^2-2\rho\cos\theta=(1-\rho)^2+2\rho(1-\cos\theta)$. No narrow-level approximation has been made so far.

### Why unequal barriers cannot give unity

Subtract (5) from one. The numerator of the difference is

$$1+R_LR_R-2\rho\cos\theta-(1-R_L)(1-R_R).$$

The last product is $1-R_L-R_R+R_LR_R$, so the numerator becomes $R_L+R_R-2\rho\cos\theta$, and

$$1-T=\frac{|\sqrt{R_L}-\sqrt{R_R}\,e^{i\theta}|^2}{|1-\rho e^{i\theta}|^2}. \tag{6}$$

The right side vanishes only if $R_L=R_R$ and $\theta$ is a multiple of $2\pi$. Perfect transmission therefore needs both a resonant phase and equal single-barrier transmissions.

For two barriers of the same height and different thickness, $\sinh\kappa b_L\neq\sinh\kappa b_R$ at every energy between zero and $V_0$. By (3) the transmissions differ throughout that range, and $T$ stays below one throughout it.

The condition concerns transmissions, not shapes. A thin high barrier and a thick low one can have equal $T_j$ at the resonant energy, and (6) then allows $T=1$.

### The narrow-level form

Let $\theta(E_r)=2\pi n$, with $n$ an integer. Near this energy

$$\theta\simeq2\pi n+\frac{\tau}{\hbar}(E-E_r),\qquad \tau=\hbar\left.\frac{d\theta}{dE}\right|_{E_r}. \tag{7}$$

The time $\tau$ is the group delay of a complete round trip, including the delays at the two reflections.

For small transmissions, use $\sqrt{1-y}\simeq1-y/2-y^2/8$ in both factors of $\rho$:

$$1-\rho\simeq\frac{T_L+T_R}{2}+\frac{(T_L-T_R)^2}{8}. \tag{8}$$

Keep the first term. In the denominator of (5), replace the factor $\rho$ by one and the sine by its argument, which requires $|E-E_r|\tau/\hbar\ll1$. Then

$$T\simeq\frac{T_LT_R}{(T_L+T_R)^2/4+\tau^2(E-E_r)^2/\hbar^2}.$$

Multiply numerator and denominator by $(\hbar/\tau)^2$ and define

$$\Gamma_j=\frac{\hbar T_j}{\tau}. \tag{9}$$

This is (1). The definition has a direct meaning. An electron in the well strikes barrier $j$ once in each time $\tau$ and passes with probability $T_j$, so it leaves through that barrier at the rate $T_j/\tau=\Gamma_j/\hbar$.

The Lorentzian falls to half its maximum at $E-E_r=\pm\Gamma/2$, so $\Gamma$ is the full width at half maximum. The maximum is

$$T_{\max}\simeq\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2}=1-\left(\frac{\Gamma_L-\Gamma_R}{\Gamma_L+\Gamma_R}\right)^2. \tag{10}$$

The second form follows from $(\Gamma_L+\Gamma_R)^2-4\Gamma_L\Gamma_R=(\Gamma_L-\Gamma_R)^2$. It equals one for equal widths and lies below one otherwise. If $\Gamma_R\ll\Gamma_L$, it tends to $4\Gamma_R/\Gamma_L$. Exchanging the barriers leaves it unchanged.

### The missing transmission as imperfect cancellation

The reflected wave has two parts: the direct reflection $r_L$, and the wave leaking back out of the well. The second enters through the left barrier, is reflected at the right one, and leaves through the left one after any number of further round trips. The total is

$$r_{\rm tot}=r_L+\frac{t_L^2r_Re^{2ikw}}{1-r_Lr_Re^{2ikw}}.$$

From (2), $t_L^2/r_L^2=-1/(\eta^2s^2)=-T_L/R_L$. At resonance $r_Lr_Re^{2ikw}=\rho$, so

$$r_{\rm tot}=r_L\left[1-\frac{T_L}{R_L}\frac{\rho}{1-\rho}\right]\simeq r_L\left[1-\frac{2\Gamma_L}{\Gamma}\right]=r_L\frac{\Gamma_R-\Gamma_L}{\Gamma}.$$

The approximation sets $\rho/R_L$ to one and uses the first term of (8). The leaking wave opposes the direct reflection. With equal widths the two cancel. If the left barrier is the more transparent, the leaking wave is too large and overshoots. If it is the less transparent, the leaking wave is too small. To leading order, the square of the remainder is the deficit in (10).

### The round-trip time for thick barriers

For $\kappa b_j\gg1$ the hyperbolic tangent in (4) tends to one. Put $\kappa/k=\tan\beta$ with $0<\beta<\pi/2$. Then

$$\varepsilon=\frac{\tan^2\beta-1}{2\tan\beta}=-\cot2\beta=\tan\left(2\beta-\frac{\pi}{2}\right),$$

so $\arctan\varepsilon=2\beta-\pi/2$ and $\phi_j=-2\beta$. The derivatives $dk/dE=m/(\hbar^2k)$ and $d\kappa/dE=-m/(\hbar^2\kappa)$ give

$$\frac{d\beta}{dE}=\frac{k\,d\kappa/dE-\kappa\,dk/dE}{k^2+\kappa^2}=-\frac{m}{\hbar^2k\kappa}.$$

Each reflection therefore adds $d\phi_j/dE=2m/(\hbar^2k\kappa)=2/(\hbar v\kappa)$ to the slope of $\theta$. The path through the well adds $2w\,dk/dE=2w/(\hbar v)$. The sum is

$$\tau=\frac{2}{v}\left(w+\frac{2}{\kappa}\right). \tag{11}$$

The well acts as if it were wider by one penetration length $1/\kappa$ on each side.

### Worked example

Take $m=0.067\,m_e$, $V_0=0.30$ eV, $w=5$ nm, $b_L=4$ nm and $b_R=5$ nm. These are rough typical values for a GaAs/AlGaAs resonant-tunnelling structure. The phase condition gives $E_r=89.43$ meV, where $k=0.3966\ \mathrm{nm^{-1}}$ and $\kappa=0.6085\ \mathrm{nm^{-1}}$.

From these, $\eta^2=1.195$. The barrier exponents are $\kappa b_L=2.434$ and $\kappa b_R=3.043$, with squared hyperbolic sines of about 32.0 and 109. Equation (3) gives

$$T_L=0.0255,\qquad T_R=0.0076.$$

The effective well width is $5+2/0.6085=8.287$ nm. Because $\hbar v=2E_r/k=451$ meV nm, equation (11) gives $\tau/\hbar=16.57/451=0.03675\ \mathrm{meV^{-1}}$, or $\tau=24.19$ fs. The slope of the phase (4), with the finite barrier thicknesses kept, gives 24.18 fs.

With $\hbar/\tau=27.21$ meV, the widths are

$$\Gamma_L=0.693\ \mathrm{meV},\qquad \Gamma_R=0.207\ \mathrm{meV},\qquad \Gamma=0.900\ \mathrm{meV}.$$

The lifetime $\hbar/\Gamma$ is 0.73 ps. The predicted peak is

$$T_{\max}=\frac{4(0.693)(0.207)}{(0.900)^2}=0.708.$$

Direct solution of the Schrödinger equation through the layers gives 0.704. The second term of (8) accounts for the difference. It multiplies the peak by approximately

$$1-\frac{(T_L-T_R)^2}{2(T_L+T_R)}=0.995,$$

which changes 0.708 to 0.704. When both barriers are made 2 nm thicker, the error of the Breit-Wigner peak falls to 0.088 of its former value, as expected for an error proportional to the barrier transmissions.

## Second derivation: an outgoing state and its two leaks

### Results carried over

The structure lies between two leads at zero potential. $E$ is the longitudinal energy, $k$ the wave number in the leads, $v=\hbar k/m$ the speed, and $\kappa$ the decay constant in a barrier. Barrier $j=L,R$ alone transmits $T_j$ and reflects $R_j=1-T_j$, with $\rho=\sqrt{R_LR_R}$. The first derivation gave the Lorentzian (1) with $\Gamma_j=\hbar T_j/\tau$, where $\tau=2(w+2/\kappa)/v$ for thick barriers and a flat well of width $w$. It gave the peak $4\Gamma_L\Gamma_R/\Gamma^2$, with $\Gamma=\Gamma_L+\Gamma_R$. In the example, $\Gamma_L=0.693$ meV, $\Gamma_R=0.207$ meV and $\hbar/\tau=27.21$ meV.

The same result will now be obtained without summing reflections. The structure occupies $0<x<\ell$, so $x=0$ is now the outer face of the left barrier. Inside it the potential $V(x)$ is real but need not be rectangular.

### The decaying state

Look for a solution $u(x)$ with waves leaving on both sides and none arriving. It exists only at a complex energy

$$E_c=E_r-\frac{i\Gamma}{2},\qquad k_c=\frac{\sqrt{2mE_c}}{\hbar},$$

with the root of positive real part. Its probability decays as $|e^{-iE_ct/\hbar}|^2=e^{-\Gamma t/\hbar}$. At the faces,

$$u'(0)=-ik_cu(0),\qquad u'(\ell)=ik_cu(\ell). \tag{12}$$

The state grows with distance in the leads, but it is needed only between the two faces.

Multiply its Schrödinger equation by $u^*$ and subtract the complex conjugate of the result. The real potential cancels, and $E_c-E_c^*=-i\Gamma$, so

$$-\frac{\hbar^2}{2m}\left(u^*u''-u\,u^{*\prime\prime}\right)=-i\Gamma|u|^2.$$

The bracket is the derivative of $u^*u'-u\,u^{*\prime}$. By (12) this quantity is $2i\,\mathrm{Re}(k_c)|u(\ell)|^2$ at the right face and $-2i\,\mathrm{Re}(k_c)|u(0)|^2$ at the left. Integrate over the structure, and let $v_c=\hbar\,\mathrm{Re}(k_c)/m$ and $N=\int_0^\ell|u|^2dx$. The result is

$$\Gamma=\Gamma_L+\Gamma_R,\qquad \Gamma_L=\frac{\hbar v_c|u(0)|^2}{N},\qquad \Gamma_R=\frac{\hbar v_c|u(\ell)|^2}{N}. \tag{13}$$

Each partial width is $\hbar$ times the outgoing current at one face, divided by the probability inside. The additivity of the widths is conservation of probability.

### How strongly an incoming wave drives this state

Let $\psi$ be the scattering solution at real energy $E$. At the left face the incident wave has unit amplitude, so $\psi(0)=1+r$ and $\psi'(0)=ik(1-r)=ik[2-\psi(0)]$. At the right face $\psi(\ell)=t$ and $\psi'(\ell)=ikt$.

Multiply the equation for $\psi$ by $u$, multiply the equation for $u$ by $\psi$, subtract, and integrate:

$$(E-E_c)\int_0^\ell u\psi\,dx=-\frac{\hbar^2}{2m}\Big[u\psi'-\psi u'\Big]_0^\ell.$$

At the right face the bracket is $i(k-k_c)u(\ell)\psi(\ell)$. At the left face it is $u(0)[2ik-i(k-k_c)\psi(0)]$. Since $\hbar^2(k-k_c)/2m=(E-E_c)/(k+k_c)$, the terms containing $k-k_c$ can be moved to the left side:

$$(E-E_c)\left[\int_0^\ell u\psi\,dx+i\,\frac{u(0)\psi(0)+u(\ell)\psi(\ell)}{k+k_c}\right]=i\hbar v\,u(0). \tag{14}$$

This identity contains no approximation. The right side measures the overlap of the incident wave with the tail of the decaying state.

Summing reflections has given the Lorentzian (1) and shown that unequal barrier transmissions exclude perfect transmission; the outgoing-state argument has so far given the partial widths (13) and the exact identity (14). It remains to recover (1) from (14) for a narrow level, to compare the two definitions of the widths, and to examine the limits of the result and its application to a real structure.
